# Maxwell-Wagner relaxation of two conducting dielectric layers in series: a program that tests the result

```python
"""Maxwell-Wagner relaxation of two ohmic dielectric layers in series.

Result under test, at controlled voltage and zero series resistance:
    tau = (eps1*d2 + eps2*d1) / (sig1*d2 + sig2*d1)
eps: permittivity, sig: conductivity, d: thickness, s: interface charge
per area. The field is positive from layer 1 to layer 2.
Layer 1 is a barrier oxide and layer 2 is TiO2 in the worked example.
Internal units are SI; the generic tests use consistent round numbers.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.optimize import minimize_scalar
from scipy.special import expit


def close(a, b, tolerance):
    return np.allclose(a, b, rtol=tolerance, atol=0)


def relaxation_time(eps, sig, d):
    return (eps[0]*d[1] + eps[1]*d[0]) / (sig[0]*d[1] + sig[1]*d[0])


def response_constants(eps, sig, d):
    a = eps[0]*d[1] + eps[1]*d[0]
    b = sig[0]*d[1] + sig[1]*d[0]
    c_fast = eps[0]*eps[1]/a
    conductance = sig[0]*sig[1]/b
    c_extra = d[0]*d[1]*(eps[0]*sig[1] - eps[1]*sig[0])**2/(a*b*b)
    return c_fast, conductance, c_extra


def final_charge(eps, sig, d, voltage):
    b = sig[0]*d[1] + sig[1]*d[0]
    return voltage*(eps[1]*sig[0] - eps[0]*sig[1])/b


def fields(eps, d, voltage, s):
    """Solve the voltage condition and Gauss's law."""
    return np.linalg.solve([[d[0], d[1]], [-eps[0], eps[1]]], [voltage, s])


def admittance(eps, sig, d, omega):
    """Add the layer impedances times area; return admittance per area."""
    return 1/sum(x/(g + 1j*omega*e) for e, g, x in zip(eps, sig, d))


def loss_peak_time(eps, sig, d, guess):
    """Locate the loss peak after removing the dc conductance."""
    dc = 1/sum(x/g for g, x in zip(sig, d))

    def negative_loss(log_ratio):
        omega = np.exp(log_ratio)/guess
        loss = (admittance(eps, sig, d, omega).real - dc)/omega
        return -loss*sum(x/e for e, x in zip(eps, d))

    peak = minimize_scalar(negative_loss, bounds=(-2, 2), method="bounded",
                           options={"xatol": 1e-10})
    return guess/np.exp(peak.x)


def circuit_times(eps, sig, d, resistance):
    """Two decay times; resistance is series resistance times area."""
    matrix = np.array([[-(sig[i]*(i == j) + d[j]/resistance)/eps[i]
                        for j in range(2)] for i in range(2)])
    return np.sort(-1/np.linalg.eigvals(matrix).real)[::-1]


def drift_diffusion_time(eps, sig, d, screening, cells):
    """Slowest decay of charge spread through layer 2, at zero voltage."""
    h = d[1]/cells
    x = (np.arange(cells) + 0.5)*h
    identity = np.eye(cells)
    diffusion = sig[1]*screening**2/eps[1]
    field1 = -(d[1] - x)/(eps[1]*d[0] + eps[0]*d[1])
    enclosed = np.tril(np.ones((cells + 1, cells)), -1)
    flux = sig[1]*(eps[0]*field1 + enclosed)/eps[1]
    flux[1:-1] -= diffusion*(identity[1:] - identity[:-1])/h**2
    flux[-1] += 2*diffusion*identity[-1]/h**2
    flux[0] = sig[0]*field1
    rates = np.linalg.eigvals(flux[:-1] - flux[1:]).real
    return -1/rates.max()


# Generic layers: integrate charge conservation after a voltage step.
eps_t, sig_t, d_t, volt_t = (2.0, 5.0), (0.7, 0.3), (1.5, 4.0), 1.3
tau_t = relaxation_time(eps_t, sig_t, d_t)
c_fast_t, g_t, c_extra_t = response_constants(eps_t, sig_t, d_t)


def charge_rates(time, state):
    e1, e2 = fields(eps_t, d_t, volt_t, state[0])
    return [sig_t[0]*e1 - sig_t[1]*e2, sig_t[0]*e1]


times = np.linspace(0, 3*tau_t, 25)
run = solve_ivp(charge_rates, (0, times[-1]), [0, 0], t_eval=times,
                rtol=1e-10, atol=1e-12)
assert run.success
growth = 1 - np.exp(-times/tau_t)
s_predicted = final_charge(eps_t, sig_t, d_t, volt_t)*growth
assert np.allclose(run.y[0], s_predicted, rtol=1e-7, atol=1e-8)
electrode_charge = np.array([
    eps_t[0]*fields(eps_t, d_t, volt_t, s)[0] + passed
    for s, passed in run.y.T])
charge_predicted = volt_t*(c_fast_t + g_t*times + c_extra_t*growth)
assert close(electrode_charge, charge_predicted, 1e-7)

# Frequency response from the summed impedances.
for omega in (0.03, 0.2, 1.7):
    direct = admittance(eps_t, sig_t, d_t, omega)/(1j*omega)
    debye = c_fast_t + c_extra_t/(1 + 1j*omega*tau_t) + g_t/(1j*omega)
    assert close(direct, debye, 1e-11)
assert close(loss_peak_time(eps_t, sig_t, d_t, 1.4*tau_t), tau_t, 1e-5)

# Equal layer times leave the interface uncharged after a step from rest.
sig_equal = (0.4, 1.0)
e1, e2 = fields(eps_t, d_t, volt_t, 0)
assert abs(sig_equal[0]*e1 - sig_equal[1]*e2) < 1e-13

# Voltage control and current control are the two resistance limits.
layer_times_t = np.array(eps_t)/np.array(sig_t)
assert close(circuit_times(eps_t, sig_t, d_t, 1e-6)[0], tau_t, 1e-4)
assert close(circuit_times(eps_t, sig_t, d_t, 1e-6)[1],
             1e-6*c_fast_t, 1e-4)
assert close(circuit_times(eps_t, sig_t, d_t, 1e7),
             np.sort(layer_times_t)[::-1], 1e-5)
assert layer_times_t.min() < tau_t < layer_times_t.max()

# Worked example: rough typical values for a conducting TiO2 film.
nm, cm = 1e-9, 1e-2
q, kb, hbar, me = const.e, const.k, const.hbar, const.m_e
temperature, voltage = 300.0, 0.020
kappa = np.array([9.0, 40.0])
d = np.array([10.0, 50.0])*nm
density = 1e19/cm**3
mobility = 1e-4*cm**2
eps = kappa*const.epsilon_0
sig = np.array([1e-13/cm, q*density*mobility])
tau = relaxation_time(eps, sig, d)
layer_times = eps/sig
c_fast, conductance, c_extra = response_constants(eps, sig, d)
s_final = final_charge(eps, sig, d, voltage)
field_start = fields(eps, d, voltage, 0)
field_end = fields(eps, d, voltage, s_final)
same_layer = np.dot(eps, d)/np.dot(sig, d)
assert close(loss_peak_time(eps, sig, d, 1.3*tau), tau, 1e-5)
assert not close(same_layer, tau, 0.1)
# Stationary currents agree; cancellation limits the small TiO2 field.
assert close(sig[0]*field_end[0], conductance*voltage, 1e-8)

# The same time in atomic units, with permittivity kappa/(4 pi).
bohr = const.physical_constants["Bohr radius"][0]
time_unit = const.physical_constants["atomic unit of time"][0]
sig_atomic = sig*hbar*bohr/q**2
tau_atomic = relaxation_time(kappa/(4*np.pi), sig_atomic, d/bohr)
assert close(tau_atomic*time_unit, tau, 1e-7)

# Spread charge: zero screening length first, then its thermal value.
coarse = drift_diffusion_time(eps, sig, d, 0, 100)
fine = drift_diffusion_time(eps, sig, d, 0, 200)
assert close(2*fine - coarse, tau, 1e-4)
screening = np.sqrt(eps[1]*kb*temperature/(q*q*density))
tau_spread_coarse = drift_diffusion_time(eps, sig, d, screening, 160)
tau_spread = drift_diffusion_time(eps, sig, d, screening, 320)
assert close(tau_spread_coarse, tau_spread, 2e-3)
screen_drop = eps[0]*field_end[0]*screening/eps[1]

# Degeneracy for a parabolic band with the free-electron mass.
band_density = 2*(me*kb*temperature/(2*np.pi*hbar**2))**1.5
filling = density/band_density
eta = mp.findroot(lambda y: -mp.polylog(1.5, -mp.exp(y)) - filling,
                  (-1.0, -0.6))
slope = float(mp.re(-mp.polylog(0.5, -mp.exp(eta))))
stretch = np.sqrt(filling/slope)
step = 1e-4
slope_numeric = float(mp.re(
    mp.polylog(1.5, -mp.exp(eta - step))
    - mp.polylog(1.5, -mp.exp(eta + step))))/(2*step)
assert close(slope, slope_numeric, 1e-6)

# A contact potential of 0.3 V at the outer electrode depletes part of
# the TiO2 film. Treating that part as blocking gives only the fast time.
# It still conducts, which adds a second, much slower relaxation.
contact_potential = 0.3
depletion = np.sqrt(2*eps[1]*contact_potential/(q*density))
depth = np.linspace(0, depletion, 1001)
potential = np.trapezoid(q*density*depth/eps[1], depth) if hasattr(
    np, "trapezoid") else np.trapz(q*density*depth/eps[1], depth)
assert close(potential, contact_potential, 1e-9)
blocked = d[0] + depletion
eps_blocked = blocked/(d[0]/eps[0] + depletion/eps[1])
tau_depleted = relaxation_time((eps_blocked, eps[1]), sig,
                               (blocked, d[1] - depletion))
three_layer_time = loss_peak_time(
    (eps[0], eps[1], eps[1]), (sig[0], sig[0], sig[1]),
    (d[0], depletion, d[1] - depletion), tau)
assert close(three_layer_time, tau_depleted, 1e-5)

# External resistance and activated TiO2 conductivity.
load_ohm, pad_side = 50.0, 50e-6
tau_loaded = circuit_times(eps, sig, d, load_ohm*pad_side**2)[0]
activation, hot = 0.2, 360.0
sig_factor = np.exp(activation*q/kb*(1/temperature - 1/hot))
tau_hot = relaxation_time(eps, (sig[0], sig[1]*sig_factor), d)

# Barrier tunnelling and thermal emission: WKB transmission, linear bias.
barrier_ev, mass_ratio = 2.0, 0.3
energy = np.linspace(-1, 3, 2001)
thermal_ev = kb*temperature/q
decay = np.sqrt(2*mass_ratio*me*q*np.maximum(barrier_ev - energy, 0))/hbar
transmission = np.exp(-2*decay*d[0])
de = energy[1] - energy[0]
prefactor = q**2*mass_ratio*me/(2*np.pi**2*hbar**3)
leak = prefactor*q*de*np.sum(transmission*expit(-energy/thermal_ev))
transverse = np.linspace(0, 2, 1001)
weights = np.full(transverse.size, transverse[1])
weights[[0, -1]] *= 0.5
total = (energy[:, None] + transverse[None, :])/thermal_ev
window = expit(-total)*expit(total)/thermal_ev
states = mass_ratio*me*q/(2*np.pi*hbar**2)
landauer = 2*q**2/const.h*states*de*np.sum(
    transmission*(window @ weights))
assert close(leak, landauer, 2e-3)  # finite transverse-energy grid
leak_ratio = leak/(sig[0]/d[0])
breakdown_mv_cm = 5.0


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


field_unit = 1e8       # V/m in one MV/cm
charge_unit = 1e-2     # C/m2 in one uC/cm2
cap_unit = 1e-2        # F/m2 in one uF/cm2
print("INPUTS (rough typical values)")
show("Barrier thickness", d[0]/nm, "nm")
show("TiO2 thickness", d[1]/nm, "nm")
show("Barrier relative permittivity", kappa[0])
show("TiO2 relative permittivity", kappa[1])
show("TiO2 carrier density", density*cm**3, "cm^-3")
show("TiO2 drift mobility", mobility/cm**2, "cm2/Vs")
show("Barrier conductivity", sig[0]*cm, "S/cm")
show("TiO2 conductivity", sig[1]*cm, "S/cm")
show("Voltage step", voltage*1e3, "mV")
show("Temperature", temperature, "K")
print("RELAXATION")
show("Barrier own time", layer_times[0], "s")
show("TiO2 own time", layer_times[1]*1e9, "ns")
show("Maxwell-Wagner time", tau*1e9, "ns")
show("Maxwell-Wagner time, converted", tau_atomic, "atomic units")
show("Same-layer weighting (wrong)", same_layer*1e9, "ns")
show("Relaxation frequency", 1/(2*np.pi*tau)/1e6, "MHz")
show("sig1*d2/(sig2*d1)", sig[0]*d[1]/(sig[1]*d[0]))
show("Initial barrier field", field_start[0]/field_unit, "MV/cm")
show("Initial TiO2 field", field_start[1]/field_unit, "MV/cm")
show("Final barrier field", field_end[0]/field_unit, "MV/cm")
show("Final TiO2 field", sig[0]*field_end[0]/sig[1]/field_unit, "MV/cm")
show("Final interface charge", s_final/charge_unit, "uC/cm2")
show("Fast capacitance", c_fast/cap_unit, "uF/cm2")
show("Added slow capacitance", c_extra/cap_unit, "uF/cm2")
show("Low-frequency capacitance", (c_fast + c_extra)/cap_unit, "uF/cm2")
print("NEGLECTED EFFECTS")
show("Screening length", screening/nm, "nm")
show("Time with spread charge", tau_spread*1e9, "ns")
show("Change from spread charge", 100*(tau_spread/tau - 1), "%", 3)
show("Screening-layer potential, upper estimate", screen_drop*1e3, "mV")
show("Interface charge/carrier supply", abs(s_final)/(q*density*d[1]))
show("Carrier density/band density", filling)
show("Degenerate screening-length factor", stretch)
show("Assumed contact potential", contact_potential, "V")
show("Depletion width", depletion/nm, "nm")
show("Fast time, depletion blocking", tau_depleted*1e9, "ns")
show("Fast-time change, depletion blocking", 100*(tau_depleted/tau - 1), "%", 3)
show("External resistance", load_ohm, "ohm")
show("Square pad side", pad_side*1e6, "um")
show("Time with external resistance", tau_loaded*1e9, "ns")
show("Change from resistance", 100*(tau_loaded/tau - 1), "%", 3)
show("Assumed activation energy", activation, "eV")
show("Higher temperature of use", hot, "K")
show("Time at higher temperature", tau_hot*1e9, "ns")
show("Assumed breakdown field", breakdown_mv_cm, "MV/cm")
show("Field/breakdown field", field_end[0]/field_unit/breakdown_mv_cm)
show("Assumed tunnel barrier", barrier_ev, "eV")
show("Assumed tunnelling mass", mass_ratio, "electron masses")
show("Tunnel+thermal/ohmic conductance", leak_ratio, digits=2)
print("PASS")
```

Printed output:

```
INPUTS (rough typical values)
Barrier thickness: 10 nm
TiO2 thickness: 50 nm
Barrier relative permittivity: 9
TiO2 relative permittivity: 40
TiO2 carrier density: 1e+19 cm^-3
TiO2 drift mobility: 0.0001 cm2/Vs
Barrier conductivity: 1e-13 S/cm
TiO2 conductivity: 0.0001602 S/cm
Voltage step: 20 mV
Temperature: 300 K
RELAXATION
Barrier own time: 7.969 s
TiO2 own time: 22.11 ns
Maxwell-Wagner time: 46.97 ns
Maxwell-Wagner time, converted: 1.942e+09 atomic units
Same-layer weighting (wrong): 23.1 ns
Relaxation frequency: 3.388 MHz
sig1*d2/(sig2*d1): 3.121e-09
Initial barrier field: 0.009412 MV/cm
Initial TiO2 field: 0.002118 MV/cm
Final barrier field: 0.02 MV/cm
Final TiO2 field: 1.248e-11 MV/cm
Final interface charge: -0.01594 uC/cm2
Fast capacitance: 0.375 uF/cm2
Added slow capacitance: 0.4219 uF/cm2
Low-frequency capacitance: 0.7969 uF/cm2
NEGLECTED EFFECTS
Screening length: 2.391 nm
Time with spread charge: 43.63 ns
Change from spread charge: -7.11 %
Screening-layer potential, upper estimate: 1.076 mV
Interface charge/carrier supply: 0.001989
Carrier density/band density: 0.3985
Degenerate screening-length factor: 1.067
Assumed contact potential: 0.3 V
Depletion width: 11.52 nm
Fast time, depletion blocking: 37.31 ns
Fast-time change, depletion blocking: -20.6 %
External resistance: 50 ohm
Square pad side: 50 um
Time with external resistance: 47.51 ns
Change from resistance: 1.13 %
Assumed activation energy: 0.2 eV
Higher temperature of use: 360 K
Time at higher temperature: 12.94 ns
Assumed breakdown field: 5 MV/cm
Field/breakdown field: 0.004
Assumed tunnel barrier: 2 eV
Assumed tunnelling mass: 0.3 electron masses
Tunnel+thermal/ohmic conductance: 4.7e-19
PASS
```
